# Crystallite thickness from the width of the In2O3 222 peak

## Question

A nanocrystalline film of In$_2$O$_3$ is measured in a symmetric $\theta$–$2\theta$ scan with copper K$\alpha_1$ radiation, $\lambda = 0.154059$ nm. The 222 reflection lies at $2\theta = 30.6^\circ$. After removal of the K$\alpha_2$ line and of the instrument's own broadening, its full width at half maximum is $\beta = 1.00^\circ$ of $2\theta$.

Model each crystallite as a flat slab of $N$ layers of spacing $d$, with thickness $t = Nd$. The layers are parallel to the film, wide in the lateral directions and unstrained. All slabs are equally thick, and each X-ray is scattered at most once.

**(a)** The lattice of In$_2$O$_3$ is body-centred cubic with cell edge $a$. Show that the (222) layers scatter alike, and find $d$ and $a$.

**(b)** Find the diffracted intensity of $N$ layers, and from it the full width of the peak in the variable $s = 2\sin\theta/\lambda$. Estimate the error made by treating $N$ as large.

**(c)** Convert this width to the angle $2\theta$ and solve for $t$.

**(d)** Evaluate $t$ and $N$ for the measured peak. Comment on the fact that $N$ must be a whole number.

**(e)** How does the answer change if the peak is a Gaussian with the same area and height as the slab peak, or if the crystallites are spheres?

**(f)** Suppose one of the following had been left in the measured peak: the K$\alpha_2$ line (0.15444 nm, half the intensity of K$\alpha_1$), a Gaussian instrument width of $0.10^\circ$, or a Gaussian microstrain of 0.3 % rms. The last two values are rough. Estimate the effect of each on the width.

**(g)** Real crystallites differ in thickness. For slabs of equal area with a lognormal distribution of thickness, a standard deviation of 30 % of the mean, and a number mean equal to the answer of (d), a numerical sum of the intensities gives a width of $0.854^\circ$. What mean thickness belongs to a width of $1^\circ$? Discuss what the measurement says about a real film.

## Model answers

### (a) The layers

The points of a body-centred cubic lattice are $a(n_1,n_2,n_3)$ and $a(n_1+\tfrac12,n_2+\tfrac12,n_3+\tfrac12)$, with whole numbers $n_i$. The height of a point along the unit vector $(1,1,1)/\sqrt3$ is the sum of its coordinates divided by $\sqrt3$:

$$h=\frac{a}{\sqrt3}\,m \quad\text{or}\quad h=\frac{a}{\sqrt3}\left(m+\frac32\right),\qquad m=n_1+n_2+n_3 .$$

The two sets interleave, so neighbouring lattice planes are separated by

$$d=\frac{a}{2\sqrt3}=\frac{a}{\sqrt{12}} .$$

This is also the spacing $a/\sqrt{2^2+2^2+2^2}$ of the 222 reflection. The lattice translation $\tfrac a2(1,1,-1)$ has height $a/(2\sqrt3)=d$, so it carries each layer, with all its atoms, into the next. The translation also moves the layer sideways. In the symmetric scan the scattering vector is normal to the layers, so the sideways part adds no phase. Every layer therefore contributes the same amplitude, apart from the phase due to its height.

Bragg's law $\lambda=2d\sin\theta$, with $\theta=15.3^\circ$ and $\sin\theta=0.26387$, gives

$$d=\frac{0.154059\ \text{nm}}{2\times0.26387}=0.2919\ \text{nm},\qquad a=\sqrt{12}\,d=1.011\ \text{nm}.$$

### (b) The peak of a finite stack

Waves from neighbouring layers differ in path by $2d\sin\theta$, hence in phase by

$$\varphi=\frac{2\pi}{\lambda}\,2d\sin\theta=2\pi ds .$$

Let $F$ be the amplitude of one layer. The total is a geometric series:

$$A=F\sum_{n=0}^{N-1}e^{in\varphi}=F\,\frac{1-e^{iN\varphi}}{1-e^{i\varphi}} .$$

Since $|1-e^{i\alpha}|^2=2-2\cos\alpha=4\sin^2(\alpha/2)$, the intensity is

$$I=|A|^2=|F|^2\,\frac{\sin^2(\pi Nds)}{\sin^2(\pi ds)} .$$

The Bragg peak is at $s=1/d$, where all waves are in phase and $I=N^2|F|^2$. Write $s=1/d+q$. The arguments of the sines become $\pi N+\pi Ndq$ and $\pi+\pi dq$. Adding a whole multiple of $\pi$ leaves $\sin^2$ unchanged, so, with $|F|^2$ taken as constant across the peak,

$$\frac{I}{I_{\max}}=\frac{\sin^2(\pi tq)}{N^2\sin^2(\pi dq)}\approx\frac{\sin^2X}{X^2},\qquad X=\pi tq .$$

The last step replaces $\sin(\pi dq)$ by $\pi dq=X/N$, which is small for large $N$. Half maximum is reached at $X=\pm x$, where

$$\frac{\sin^2x}{x^2}=\frac12,\qquad x=1.39156 .$$

The half-maximum points are $q=\pm x/(\pi t)$, and the full width is

$$\Delta s=\frac{2x}{\pi t}=\frac Kt,\qquad K=\frac{2x}{\pi}=0.8859 .$$

The width is inversely proportional to the thickness. A thicker stack needs a smaller departure from the Bragg condition before its first and last layers fall out of step.

*Error for finite $N$.* To next order $\sin^2(X/N)\approx(X/N)^2\,[1-X^2/(3N^2)]$. The true relative intensity is thus larger than $f(X)=\sin^2X/X^2$ by the factor $1+X^2/(3N^2)$, and the half-maximum point moves outward by some $\delta X$. The fall of $f$ over $\delta X$ must cancel this factor. The logarithmic slope of $f$ is $2(\cot X-1/X)$. At $X=x$ we have $\sin x=x/\sqrt2=0.984$ and $\cot x=0.181$, so the slope is $2(0.181-0.719)=-1.075$. Then

$$1.075\,\delta X=\frac{x^2}{3N^2}\quad\Rightarrow\quad\frac{\delta X}{x}=\frac{x}{3\times1.075\,N^2}=\frac{0.43}{N^2} .$$

For 28 layers this is $5.5\times10^{-4}$ of the width. Direct summation of the 28 waves gives the same difference from the large-$N$ formula.

### (c) From $s$ to angle

The detector angle is $2\theta$, and $s=(2/\lambda)\sin(2\theta/2)$. Differentiation with respect to $2\theta$ gives

$$\frac{ds}{d(2\theta)}=\frac2\lambda\cdot\frac12\cos\theta=\frac{\cos\theta}{\lambda} .$$

For a narrow peak $\Delta s=\beta\cos\theta/\lambda$, with $\beta$ in radians. Equating this to $K/t$ gives the Scherrer equation for a slab:

$$t=\frac{K\lambda}{\beta\cos\theta} .$$

The cosine contains $\theta$, half of the diffraction angle, although $\beta$ is measured on the $2\theta$ scale. The linear step is harmless here. The half-maximum points are symmetric in $s$, so their angles are $2\arcsin(\sin\theta\pm\delta)$ with $\delta=\lambda\,\Delta s/4\approx\beta\cos\theta/4$. In the difference of the two angles the even terms of the expansion cancel. The third derivative of the arcsine is $(1+2\sin^2\theta)/\cos^5\theta$, so the cubic term is a fraction $\delta^2(1+2\sin^2\theta)/(6\cos^4\theta)=\beta^2(1+3\tan^2\theta)/96\approx4\times10^{-6}$ of the linear one.

### (d) Numbers

The width in radians is $\beta=1.00^\circ\times\pi/180^\circ=0.017453$, and $\cos\theta=0.96456$. Hence

$$\frac{\lambda}{\beta\cos\theta}=\frac{0.154059\ \text{nm}}{0.017453\times0.96456}=9.151\ \text{nm},$$

$$t=0.8859\times9.151\ \text{nm}=8.11\ \text{nm}\approx8.1\ \text{nm},\qquad N=\frac td=27.8 .$$

With $\cos2\theta$ in place of $\cos\theta$ the result would be 9.08 nm, which is 12 % too large.

In the model $N$ is a whole number, so no single slab gives a width of exactly $1^\circ$. Direct summation of the waves gives $1.029^\circ$ for 27 layers (7.88 nm) and $0.992^\circ$ for 28 layers (8.17 nm). These bracket the required width, and interpolation between them gives 8.11 nm. The whole-number condition has little practical weight. Since $t\propto1/\beta$, an error of $0.1^\circ$ in $\beta$ changes $t$ by about 10 %, or 0.8 nm, which is nearly three layers.

### (e) Other shapes

*Gaussian peak.* The area of the slab peak, for unit height, is

$$\int_{-\infty}^{\infty}\frac{\sin^2(\pi tq)}{(\pi tq)^2}\,dq=\frac1{\pi t}\int_{-\infty}^{\infty}\frac{\sin^2X}{X^2}\,dX=\frac1t .$$

The last integral equals $\pi$: integration by parts turns it into $\int(\sin2X/X)\,dX$, which is the Dirichlet integral. The Gaussian of unit height and area $1/t$ is $e^{-\pi t^2q^2}$. It falls to one half at $\pi t^2q^2=\ln2$, so its full width is

$$\Delta s=\frac{2}{t}\sqrt{\frac{\ln2}{\pi}}=\frac{0.939}{t} .$$

With $K=0.9394$ the same measured width gives $t=8.60$ nm. A rounded factor $K=0.90$, which lies between the slab and Gaussian values, gives 8.24 nm.

*Spheres.* Divide a sphere of diameter $D$ into thin columns along the scattering vector. A column at distance $r$ from the axis has length $L$ with $L^2=D^2-4r^2$. The peak of randomly tilted crystallites collects intensity from all small sideways components of the scattering vector. Integration over these components removes the interference between different columns, so the column intensities add. Each column contributes $\sin^2(\pi Lq)/(\pi q)^2$ per unit area. From $L\,dL=-4r\,dr$, the area with lengths between $L$ and $L+dL$ is $2\pi r|dr|=\tfrac{\pi}{2}L\,dL$. Therefore

$$I(q)\propto\int_0^D L\,\frac{\sin^2(\pi Lq)}{(\pi q)^2}\,dL .$$

Put $w=2\pi Dq$ and use $\sin^2(\pi Lq)=\tfrac12[1-\cos(2\pi Lq)]$. Integrating by parts gives

$$I\propto\frac1{w^2}-\frac{2\sin w}{w^3}+\frac{2(1-\cos w)}{w^4} .$$

Expansion for small $w$ gives the peak value $\tfrac13-\tfrac1{12}=\tfrac14$, because the terms in $1/w^2$ cancel. The value $\tfrac18$ is reached at $w=3.477$, where the three terms are $0.0827+0.0157+0.0266=0.125$. The full width is $2q=w/(\pi D)=1.107/D$, so $K=1.107$ and

$$D=1.107\times9.151\ \text{nm}=10.1\ \text{nm}.$$

This value holds for randomly tilted crystallites. If the layers of every sphere were exactly parallel to the film and only the exact symmetric direction were recorded, the columns would interfere. The factor would then be $K=1.155$ and the diameter 10.6 nm. In both cases the diameter exceeds the slab thickness because every column in a sphere, except the central one, is shorter than $D$. The width alone does not decide between a slab of 8.1 nm and a sphere of 10.1 nm, so a quoted size needs its shape stated with it.

### (f) Broadening left in the peak

*A general rule.* Let the slab peak be smeared by a narrow Gaussian of full width $b\ll\beta$. In the variable $X$ the Gaussian has some variance $v$, and to leading order smearing changes $f$ into $f+\tfrac v2f''$. The new half-maximum point $x+\delta X$ obeys

$$f(x)+f'(x)\,\delta X+\frac v2f''(x)=\frac12\left[1+\frac v2f''(0)\right].$$

Since $f(x)=\tfrac12$,

$$\delta X=\frac v2\,\frac{\tfrac12f''(0)-f''(x)}{f'(x)} .$$

From $f\approx1-X^2/3$ near zero, $f''(0)=-\tfrac23$. At $x$, the logarithmic slope $-1.075$ gives $f'=-0.537$. The derivative of that slope is $2(1/x^2-1/\sin^2x)=-1.033$, so $f''=\tfrac12(1.075^2-1.033)=0.061$. Hence

$$\delta X=\frac v2\cdot\frac{-0.333-0.061}{-0.537}=0.367\,v .$$

The half width $\beta/2$ corresponds to $X=x$, and the standard deviation of the Gaussian is $b/2.355$. So $v=[2xb/(2.355\beta)]^2=1.397\,(b/\beta)^2$, and the relative growth of the width is

$$\frac{\delta\beta}{\beta}=\frac{\delta X}{x}=0.37\left(\frac b\beta\right)^2 .$$

Adding widths in quadrature, which is correct for two Gaussians, would give the coefficient 0.5.

*Instrument.* With $b=0.10^\circ$ the growth is $0.37\times0.01=0.4$ %. The full numerical convolution gives $1.004^\circ$.

*Microstrain.* Differentiating $\lambda=2d\sin\theta$ at fixed $\lambda$ gives $0=\Delta d/d+\cot\theta\,\Delta\theta$, so a strain $\varepsilon=\Delta d/d$ shifts the peak by $\Delta(2\theta)=-2\varepsilon\tan\theta$. Here $\tan\theta=0.2736$, and a Gaussian spread of 0.003 rms has the full width

$$b=2.355\times2\times0.2736\times0.003=0.003865\ \text{rad}=0.221^\circ .$$

The rule gives a growth of $0.37\times0.221^2=1.8$ %, and the numerical average over strained slabs gives $1.018^\circ$. Both assume that each slab is strained uniformly and that the strain differs from slab to slab. Strain that varies independently from layer to layer largely averages out within a slab and broadens the peak much less. Read as pure size broadening, this width would mean 7.96 nm instead of 8.11 nm.

*The K$\alpha_2$ line.* At fixed $d$ the same differentiation gives

$$\Delta(2\theta)=2\tan\theta\,\frac{\Delta\lambda}{\lambda}=2\times0.2736\times0.00247=0.00135\ \text{rad}=0.077^\circ .$$

Two lines with weights $\tfrac23$ and $\tfrac13$ have the variance $\tfrac23\cdot\tfrac13\,(0.077^\circ)^2$. Multiplied by $2.355^2$, this takes the place of $b^2$ in the rule, and the growth is 0.27 %. The K$\alpha_2$ peak is also wider in itself, because its width is proportional to $\lambda/\cos\theta$. At fixed $d$ a longer wavelength also raises $\theta$, so the relative increase is $(1+\tan^2\theta)\,\Delta\lambda/\lambda=0.27$ %; with weight $\tfrac13$ this adds 0.09 %. The sum of 0.36 % agrees with the full calculation.

All three corrections are small because the peak is broad. They would not be small for large crystallites. At an intrinsic width of $0.10^\circ$, which means $t=81$ nm, the instrument width equals the width sought and broadens the peak by more than a third. The condition $b\ll\beta$, on which the rule was derived, is then no longer met.

### (g) Unequal crystallites and the real film

If every thickness in the distribution is multiplied by the same factor, the width is divided by that factor. The mean that belongs to $1^\circ$ at the same relative spread is therefore

$$\bar t=8.11\ \text{nm}\times\frac{0.854^\circ}{1.00^\circ}=6.9\ \text{nm}.$$

The mean is smaller than the slab answer because, at equal area, a slab contributes a peak height proportional to $t^2$. The thick slabs dominate the peak and make it narrow. A set with a mean of 8.11 nm would be read as 9.49 nm, 17 % too large. For the values considered here, this is a far larger effect than any in (f).

The cell edge of 1.011 nm is uncertain by about 0.002 nm, because $2\theta$ is given only to $0.1^\circ$. It is close to that of crystalline In$_2$O$_3$, roughly 1.0 nm. The instrument width, microstrain and thickness spread are rough assumed values, not measurements on a particular film. The crystallites of a real film are not expected to be equally thick. A 30 % spread moves the answer from 8.1 to 6.9 nm, while a spherical shape, at equal size, moves it to a diameter of 10.1 nm. For these shapes and this spread, "about 8 nm" is a fair statement of scale, and 8.1 nm is the value for equal slabs. A wider spread of thickness would lower the mean further.

Three further limits apply.

- The symmetric scan measures thickness along the film normal. It gives no lateral grain size, and a film thinner than $t$ cannot contain such slabs.
- A partly crystallized film also scatters from its amorphous part, which gives a broad halo. This must be separated from the peak before $\beta$ is read. For a stack of about five layers the formula itself gives a width near $5.6^\circ$, and the width alone then cannot distinguish such a crystallite from a halo of similar width.
- The intensity also contains factors that vary slowly with angle. A factor that is linear across the peak moves both half-maximum points the same way, so to first order it leaves the width unchanged. For the Lorentz-polarization factor of a powder the computed width stays at $1.0000^\circ$. The variation of the layer amplitude $F$ across the peak has not been calculated here.

The computed widths and thicknesses are collected in the numerical output below.

## Table of computed values

```
Cu K-alpha1 wavelength: 0.154059 nm
two-theta: 30.6 deg; theta: 15.3 deg
cos(theta): 0.96456; sin(theta): 0.26387
intrinsic width: 1.00 deg = 0.017453 rad
layer spacing d222: 0.2919 nm; cubic cell edge a: 1.0112 nm
half-maximum root x: 1.39156; slab factor K: 0.8859
wavelength/(beta cos theta): 9.151 nm
crystallite thickness t: 8.107 nm
number of layers t/d: 27.77
summed width, 27 layers (7.882 nm): 1.0292 deg
summed width, 28 layers (8.174 nm): 0.9924 deg
thickness interpolated from the sums: 8.112 nm
relative error of formula, 28 layers: 5.5e-04
relative error of formula, 280 layers: 1.3e-05
thickness with K = 0.90: 8.24 nm
Gaussian factor K: 0.9394; thickness: 8.60 nm
sphere factor K: 1.1067; diameter: 10.13 nm
wrong result with cos(two-theta): 9.08 nm
K-alpha2 wavelength: 0.15444 nm; doublet splitting: 0.077 deg
instrument width (rough): 0.10 deg
rms microstrain (rough): 0.3 %; its width alone: 0.221 deg
relative thickness spread: 30 %
each effect alone: width, apparent slab thickness
  none: 1.0000 deg, 8.11 nm
  K-alpha2 line: 1.0036 deg, 8.08 nm
  instrument: 1.0037 deg, 8.08 nm
  microstrain: 1.0181 deg, 7.96 nm
  Lorentz-polarization: 1.0000 deg, 8.11 nm
  thickness spread: 0.8542 deg, 9.49 nm
```
